# Doubly resonant second-harmonic generation in a three-subband well, and its symmetry zero, part 1

(Sections cited here and not found follow in the second part.)

## First half: the susceptibility

Q: A quantum well with three subbands is said to produce a strong second harmonic when it is "doubly resonant". Before I believe anything about its strength, what quantity are we calculating?

A: Let the well confine electrons along $z$, with subband edges $E_1<E_2<E_3$ and real envelope functions $\varphi_n(z)$. A light field polarized along $z$ drives it:

$$F(t)=F_\omega e^{-i\omega t}+F_\omega^* e^{i\omega t}.$$

The electrons acquire a polarization, part of which oscillates as $P_{2\omega}e^{-2i\omega t}$ plus its conjugate. The susceptibility $\chi$ is defined by

$$P_{2\omega}=\varepsilon_0\,\chi\,F_\omega^2 .$$

Doubly resonant means that $\hbar\omega$ is close to $E_2-E_1$ and also $2\hbar\omega$ is close to $E_3-E_1$. The spacing $E_3-E_2$ is then close to $\hbar\omega$ as well.

Q: Some people define the amplitude as the peak of a cosine. Does that change your $\chi$?

A: It changes the factor in the definition. For real amplitudes the peak field is $F_0=2F_\omega$ and the peak polarization is $P_0=2P_{2\omega}$. Hence $P_0=2\varepsilon_0\chi F_\omega^2=\tfrac12\varepsilon_0\chi F_0^2$. If the factor $\tfrac12$ is left out of the definition, the quoted susceptibility is half of mine. I keep the definition with $F_\omega$.

Q: A well holds many electrons with different in-plane momenta. How can three levels describe them?

A: Three assumptions make it possible. The field is taken as uniform, both across the well and along it: its wavelength of micrometres is far longer than the well width of about ten nanometres, and its wavevector is far smaller than a typical in-plane wavevector of the electrons. It therefore leaves each in-plane wavevector unchanged. The subbands are parallel, so $E_{mn}=E_m-E_n$ is the same at every wavevector. Finally, the electrons respond independently. Each wavevector then obeys the same linear equation of motion, and the average over wavevectors obeys it too. That average is a $3\times3$ density matrix $\rho$ with unit trace. Without light it is $\rho^0$, diagonal, with subband fractions $n_1,n_2,n_3$. The volume density is $N$.

Q: Write the equation, and be careful with the charge.

A: The electron charge is $-e$ with $e>0$. A charge $q$ in a uniform field has energy $-qzF$, so here the interaction is $+ezF(t)$. The density matrix obeys $i\hbar\dot\rho=[H,\rho]$ plus relaxation. In the basis of the subbands,

$$i\hbar\dot\rho_{mn}=E_{mn}\rho_{mn}+eF(t)[z,\rho]_{mn}-i\Gamma_{mn}(\rho-\rho^0)_{mn}. \tag{1}$$

The first term comes from $[H_0,\rho]_{mn}=(E_m-E_n)\rho_{mn}$. Without light, a coherence varies as $e^{-iE_{mn}t/\hbar}e^{-\Gamma_{mn}t/\hbar}$, so positive $\Gamma_{mn}=\Gamma_{nm}$ means decay. This relaxation term is phenomenological: it replaces scattering by constants. I also take equal constants on the diagonal, which keeps the trace equal to one.

Q: What does the field do in first order?

A: Put $\rho^0$ into the commutator and look for the steady part $r_{mn}e^{-i\omega t}$. The time derivative gives $i\hbar(-i\omega)r_{mn}=\hbar\omega r_{mn}$, so

$$\hbar\omega\,r_{mn}=(E_{mn}-i\Gamma_{mn})r_{mn}+eF_\omega[z,\rho^0]_{mn}.$$

Because $\rho^0$ is diagonal, $[z,\rho^0]_{mn}=z_{mn}n_n-n_mz_{mn}=z_{mn}(n_n-n_m)$. Collecting $r_{mn}$ gives

$$r_{mn}=-\frac{eF_\omega z_{mn}(n_n-n_m)}{E_{mn}-\hbar\omega-i\Gamma_{mn}}. \tag{2}$$

Two elements have a small denominator. With

$$D_{21}=E_{21}-\hbar\omega-i\Gamma_{21},\qquad D_{32}=E_{32}-\hbar\omega-i\Gamma_{32},$$

they are

$$r_{21}=-\frac{eF_\omega z_{21}(n_1-n_2)}{D_{21}},\qquad r_{32}=-\frac{eF_\omega z_{32}(n_2-n_3)}{D_{32}}.$$

The diagonal elements of $r$ vanish, because $n_n-n_m=0$ for $m=n$.

Q: So the field now acts a second time. Why not simply multiply the probabilities of the two upward steps?

A: Because the second harmonic is radiated by a coherence between levels 1 and 3, and its phase matters. Let that part be $s_{31}e^{-2i\omega t}$. The term $F_\omega e^{-i\omega t}$ in the field multiplies $re^{-i\omega t}$. The time derivative now gives $2\hbar\omega$, so

$$s_{31}=-\frac{eF_\omega[z,r]_{31}}{D_{31}},\qquad D_{31}=E_{31}-2\hbar\omega-i\Gamma_{31}.$$

Written out, the commutator is

$$[z,r]_{31}=\sum_k(z_{3k}r_{k1}-r_{3k}z_{k1})
=z_{32}r_{21}-r_{32}z_{21}+(z_{33}-z_{11})r_{31}.$$

The terms with $r_{11}$ and $r_{33}$ have disappeared because those elements are zero. The last term contains $r_{31}$, whose denominator is $E_{31}-\hbar\omega\approx\hbar\omega$, so it is not resonant. I drop it for now and will return to it.

Q: Keep the signs visible when you substitute.

A: The first-order results give

$$z_{32}r_{21}-r_{32}z_{21}
=-eF_\omega z_{32}z_{21}\left[\frac{n_1-n_2}{D_{21}}-\frac{n_2-n_3}{D_{32}}\right].$$

The minus sign inside the bracket is that of the commutator. The prefactor $-eF_\omega/D_{31}$ then makes the overall sign positive:

$$s_{31}=\frac{e^2F_\omega^2z_{32}z_{21}}{D_{31}}
\left[\frac{n_1-n_2}{D_{21}}-\frac{n_2-n_3}{D_{32}}\right].$$

The polarization is the density times the mean dipole, $P=-eN\,\mathrm{Tr}(z\rho)$. Its resonant part at $2\omega$ is $-eNz_{13}s_{31}$. Division by $\varepsilon_0F_\omega^2$ gives the susceptibility:

$$\boxed{\chi=-\frac{e^3N}{\varepsilon_0}\,
\frac{z_{13}z_{32}z_{21}}{D_{31}}
\left[\frac{n_1-n_2}{D_{21}}-\frac{n_2-n_3}{D_{32}}\right]} \tag{3}$$

Three dipole elements appear because the field acts twice and the radiating dipole is read out once. They form a closed loop, $1\to2\to3\to1$.

Q: What is the physical content of the second term in the bracket?

A: It begins with the coherence between levels 2 and 3, which exists when those levels have different populations. The field then links level 2 to level 1. The result is again a 3–1 coherence, but with the opposite commutator sign. For equal spacings and equal widths, $D_{21}=D_{32}$, and the bracket becomes

$$\frac{n_1-2n_2+n_3}{D_{21}}.$$

It vanishes when $n_2$ is the average of $n_1$ and $n_3$. If nearly all electrons are in level 1, moving a few of them into level 2 therefore weakens the response in two ways at once: it reduces the first population difference and increases the second.

Q: And if all electrons start in the lowest subband?

A: Then $n_1=1$ and the second term is absent. At exact double resonance, $D_{21}=-i\Gamma_{21}$ and $D_{31}=-i\Gamma_{31}$. Their product is $-\Gamma_{21}\Gamma_{31}$, which cancels the minus sign in (3):

$$\chi_0=\frac{e^3N}{\varepsilon_0}\,\frac{z_{13}z_{32}z_{21}}{\Gamma_{21}\Gamma_{31}}. \tag{4}$$

It is real, with the sign of the dipole product. Doubling both widths reduces it to a quarter.

Q: How quickly does it fall when the laser is off resonance?

A: Keep equal spacings and a common width $\Gamma$, and raise the photon energy by $\delta$. Then $D_{21}=-\delta-i\Gamma$, while $D_{31}=-2\delta-i\Gamma$, since two photons are involved. Taking moduli,

$$\frac{|\chi|}{|\chi_0|}=\frac1{\sqrt{(1+\delta^2/\Gamma^2)(1+4\delta^2/\Gamma^2)}}. \tag{5}$$

For half the peak modulus, set $x=\delta^2/\Gamma^2$ and solve $(1+x)(1+4x)=4$, or $4x^2+5x-3=0$. The positive root is $x=(-5+\sqrt{73})/8=0.443$, so $|\delta|=0.67\,\Gamma$ within the resonant formula (3).

Q: You promised to return to the discarded terms. They may be small in a formula and large in a well.

A: There are several kinds. I estimate them at exact double resonance with all electrons in level 1. One is the dropped permanent-dipole term in $s_{31}$. Relative to the kept term it has the size

$$\frac{\Gamma_{21}}{\hbar\omega}\left|\frac{z_{31}(z_{33}-z_{11})}{z_{32}z_{21}}\right|.$$

Another comes from the coherence $s_{21}$ at $2\omega$. It contains $(z_{22}-z_{11})r_{21}$, where $r_{21}$ is resonant but the new denominator $E_{21}-2\hbar\omega$ is close to $-\hbar\omega$. Its relative size is

$$\frac{\Gamma_{31}}{\hbar\omega}\left|\frac{z_{12}(z_{22}-z_{11})}{z_{23}z_{31}}\right|.$$

Populations oscillating at $2\omega$ have denominators near $-2\hbar\omega$, and counter-rotating coherences have large denominators too. So, with all electrons in level 1, (3) needs widths and detunings much smaller than $\hbar\omega$, together with dipole ratios that are not large. For other populations, the two terms in its bracket must also not nearly cancel, or the discarded terms take over. By the second estimate, (3) fails if $z_{31}$ becomes very small while $z_{22}-z_{11}$ does not.

Q: Can you show that the full response really approaches your formula?

A: Yes, on a definite case. It needs the dipole elements of a well, so let me specify one. It has a deep GaAs part 6 nm wide, followed towards positive $z$ by an AlGaAs step 5 nm wide, between outer barriers of 350 meV. The mass is $m^*=0.067$ electron masses throughout. The envelopes satisfy

$$-\frac{\hbar^2}{2m^*}\varphi_n''+V(z)\varphi_n=E_n\varphi_n,
\qquad \frac{\hbar^2}{2m^*}=568.7\ \mathrm{meV\,nm^2}.$$

The step height is not chosen by hand: it is solved for so that $E_{21}=E_{32}$, which gives 93.7 meV. The levels are 56.0, 170.7 and 285.5 meV.

For the test I used these dipoles with fractions 0.7, 0.2 and 0.1. A number $s$ scales everything that should be small. The widths were $\Gamma_{21}=5s$, $\Gamma_{31}=6s$, $\Gamma_{32}=7s$ and $5s$ on the diagonal, in meV. Level 2 was raised by $4s$ meV above the midpoint of levels 1 and 3, and the photon energy was lowered by $1.5s$ meV below half of $E_{31}$. Relative to (3), the complete second-order response of the three levels deviated by $1.04\times10^{-3}$ at $s=0.01$ and by $1.04\times10^{-4}$ at $s=0.001$. The deviation is proportional to the width, as the estimates require.

Q: Both sides of that comparison use perturbation theory.

A: The perturbation theory was tested separately, at $s=1$. Equation (1) was integrated in time with the real oscillating field, $F_\omega=0.05$ kV/cm, until the transients had decayed. The part of $\langle z\rangle$ at $2\omega$ agreed with the complete second-order response to a relative difference of $1.7\times10^{-4}$.

Q: Now put numbers into the peak value. I want to see the units cancel.

A: I take a half-width of 5 meV for every coherence and $4\times10^{11}$ electrons per cm² in each 30 nm period. Averaged over the period, $N=1.33\times10^{17}$ cm⁻³, or $1.33\times10^{23}$ m⁻³. The dipole elements are

$$|z_{12}|=2.11\ \mathrm{nm},\quad |z_{23}|=3.02\ \mathrm{nm},\quad |z_{31}|=0.478\ \mathrm{nm}.$$

Their signed product is $-3.04$ nm³. Write (4) as

$$\chi_0=\frac{eN}{\varepsilon_0}\,\frac{z_{13}z_{32}z_{21}}{(\Gamma/e)^2}.$$

The first factor is $2.41\times10^{15}$ V/m², and $\Gamma/e=5\times10^{-3}$ V. Therefore

$$\chi_0=\frac{(2.41\times10^{15})(-3.04\times10^{-27})}{2.5\times10^{-5}}\ \frac{\mathrm m}{\mathrm V}
=-2.9\times10^{-7}\ \frac{\mathrm m}{\mathrm V},$$

which is $-2.9\times10^5$ pm/V. The pump photon has 114.7 meV, a wavelength of 10.8 µm.

Q: Here $\Gamma/\hbar\omega$ is about four per cent. Is the peak wrong by four per cent?

A: Its modulus is not. The three-state response including all second-order terms has 0.998 times the modulus of the resonant term, and including the 40 lowest states of a large box gives 0.998 again. There is a reason. With all electrons in level 1 and at exact double resonance, the main term contains $1/(-i\Gamma)^2$ and is real. The largest corrections have one resonant denominator and one that is nearly real, so they are nearly imaginary. If their relative size is $\epsilon$, then $|1+i\epsilon|\approx1+\epsilon^2/2$. They change the phase in first order and the modulus only in second order. Here $|\epsilon|=0.076$, a phase error of about 4 degrees. Real corrections of second order in $\Gamma/\hbar\omega$ also exist. They can have either sign, so the ratio of the moduli may lie below one, as it does here. In this well they come mainly from the same terms, because the nearly real denominator has a small imaginary part: these add $-0.005$, while the terms with no resonant denominator add only $+0.0003$. The good agreement of the modulus should not be read as equal accuracy of the phase. Nor does it extend to the flanks of the resonance, where the main term is no longer real and the corrections can change the modulus in first order. At $|\delta|=0.67\,\Gamma$, where (5) gives one half on both sides, the complete three-state response is 0.56 of its value at resonance for the lower photon energy and 0.45 for the higher one.

## Second half: the symmetry zero and the limits of the model

The levels $E_1<E_2<E_3$ have real envelopes $\varphi_n$ and dipole elements $z_{mn}$. The field amplitude is $F_\omega$, the electron density $N$, and $\Gamma$ a coherence half-width. The first half found that the doubly resonant $\chi$ is proportional to $z_{12}z_{23}z_{31}$. With all electrons in level 1, its peak is $e^3Nz_{12}z_{23}z_{31}/(\varepsilon_0\Gamma_{21}\Gamma_{31})$. A step well with a 6 nm deep part and a 5 nm step of 93.7 meV has $\hbar\omega=E_{21}=E_{32}=114.7$ meV, a product of $-3.04$ nm³ and a peak of $-2.9\times10^5$ pm/V for $\Gamma=5$ meV.

Q: That product has a sign. Could I change the sign by redefining a wave function, or by moving the origin?

A: Neither is possible. If $\varphi_2$ is replaced by $-\varphi_2$, both $z_{12}$ and $z_{23}$ change sign, and their product does not. Each state enters the loop twice, so the same holds for the others. Moving the origin by $c$ changes $z_{mn}$ by $-c\int\varphi_m\varphi_n\,dz$, which is zero for $m\ne n$ by orthogonality.

Mirroring the well itself is different. It reverses $z$ and therefore all three elements, so the product changes sign. The mirrored step well indeed has $+3.04$ nm³.

Q: Then a well that equals its own mirror image must have a product equal to its own negative. Is that the whole proof?

A: It is the idea. The proof needs one more fact: the mirrored state must be the same state up to a sign. If two states shared one energy, reflection could mix them. So let us first show that bound states in one dimension do not share an energy.

Allow a position-dependent mass. The envelope equation is

$$-\frac{\hbar^2}{2}\left(\frac{\varphi'}{m}\right)'+V\varphi=E\varphi .$$

Suppose $\varphi$ and $\tilde\varphi$ are bound solutions with the same $E$. Define

$$W=\varphi\,\frac{\tilde\varphi'}{m}-\tilde\varphi\,\frac{\varphi'}{m}.$$

In $W'$ the products $\varphi'\tilde\varphi'/m$ cancel. The equation replaces the remaining derivatives:

$$W'=\frac{2}{\hbar^2}(V-E)(\varphi\tilde\varphi-\tilde\varphi\varphi)=0 .$$

So $W$ is constant. Bound states and their slopes vanish at infinity, so $W=0$. At any chosen point, the pairs $(\varphi,\varphi'/m)$ and $(\tilde\varphi,\tilde\varphi'/m)$ are then proportional. Such a pair fixes the solution everywhere, so the two functions are proportional. They are one state.

We have found the doubly resonant susceptibility, which is proportional to $z_{12}z_{23}z_{31}$, and shown that bound states of a one-dimensional well do not share an energy. It remains to use this to prove that the product vanishes in a symmetric well, and to examine the limits of the model.
